# Dyakonov-Perel spin relaxation and motional narrowing in a silicon channel

## Result and conditions

Let electrons in a two-dimensional channel have the Hamiltonian

$$H=\frac{\hbar^2k^2}{2m}+\frac{\hbar}{2}\,\boldsymbol\Omega(\mathbf k)\cdot\boldsymbol\sigma ,$$

where $\boldsymbol\Omega$ is linear in $\mathbf k$. Scattering is elastic and leaves the spin alone. If the spin turns by a small angle in one transport time $\tau$, so that $\Omega\tau\ll1$, the mean spin $\mathbf S$ obeys

$$\frac{dS_i}{dt}=-\sum_j\Gamma_{ij}S_j,\qquad \Gamma_{ij}=\tau\left(\langle\Omega^2\rangle\delta_{ij}-\langle\Omega_i\Omega_j\rangle\right). \tag{1}$$

The brackets average over directions of $\mathbf k$ on the Fermi circle. For Rashba coupling, with $\Omega=2\alpha k/\hbar$,

$$\frac1{\tau_z}=\Omega^2\tau,\qquad \frac1{\tau_x}=\frac1{\tau_y}=\frac{\Omega^2\tau}{2}. \tag{2}$$

The rate is proportional to $\tau$, so faster momentum scattering gives a longer spin lifetime. The proportionality needs $\Omega\tau\ll1$. For a spin along $z$ with Rashba coupling, in zero magnetic field and in a wide channel, the trend towards longer life holds more widely: at fixed $k$ and $\alpha$, for $\Omega\tau<1/2$, and while spin flips in the collisions themselves remain weak. Both limits are worked out below. For in-plane spins the turnover depends on how fast second angular harmonics relax, and a perpendicular magnetic field can reverse the trend altogether.

## Where the precession comes from

From $[\sigma_i,\sigma_j]=2i\epsilon_{ijk}\sigma_k$ and Heisenberg's equation,

$$\frac{d\sigma_i}{dt}=\frac1{i\hbar}[\sigma_i,H]=\frac1{i\hbar}\,\frac\hbar2\,\Omega_j\,2i\epsilon_{ijk}\sigma_k=(\boldsymbol\Omega\times\boldsymbol\sigma)_i .$$

Between collisions the spin therefore precesses about $\boldsymbol\Omega(\mathbf k)$ at the angular rate $\Omega$.

Time reversal changes the sign of both $\mathbf k$ and $\boldsymbol\sigma$. The Hamiltonian is unchanged only if $\boldsymbol\Omega(-\mathbf k)=-\boldsymbol\Omega(\mathbf k)$. Spatial inversion changes the sign of $\mathbf k$ but not of $\boldsymbol\sigma$, so an inversion-symmetric crystal also needs $\boldsymbol\Omega(-\mathbf k)=\boldsymbol\Omega(\mathbf k)$. The two conditions together give $\boldsymbol\Omega=0$. Bulk silicon thus has no Dyakonov-Perel relaxation, while an asymmetric Si/SiGe quantum well can have it.

Write $\mathbf k=k(\cos\varphi,\sin\varphi)$. The Rashba term $\alpha(k_y\sigma_x-k_x\sigma_y)$ equals $(\hbar/2)\boldsymbol\Omega\cdot\boldsymbol\sigma$ with

$$\boldsymbol\Omega=\Omega(\sin\varphi,-\cos\varphi,0),\qquad \Omega=\frac{2\alpha k}{\hbar}. \tag{3}$$

## The kinetic equation

Let $\mathbf S_\varphi$ be the mean spin of electrons moving in direction $\varphi$. Elastic scattering joins states of equal energy, so one circle can be treated alone. Precession and collisions give

$$\frac{\partial\mathbf S_\varphi}{\partial t}=\boldsymbol\Omega_\varphi\times\mathbf S_\varphi-\sum_{\varphi'}W(\varphi-\varphi')\left(\mathbf S_\varphi-\mathbf S_{\varphi'}\right), \tag{4}$$

with $W$ an even function of the scattering angle. The small spin splitting is neglected in the collision term.

Split the distribution into its mean and the rest, $\mathbf S_\varphi=\mathbf S+\mathbf s_\varphi$ with $\langle\mathbf s\rangle=0$. Average (4) over $\varphi$. The collision term vanishes, because each transfer out of one direction is a transfer into another. The term $\langle\boldsymbol\Omega\rangle\times\mathbf S$ vanishes because $\boldsymbol\Omega$ is odd. What remains is

$$\frac{d\mathbf S}{dt}=\langle\boldsymbol\Omega\times\mathbf s\rangle . \tag{5}$$

The mean spin can change only through a correlation between spin and direction of motion. Subtracting (5) from (4) gives the equation for that correlation:

$$\frac{\partial\mathbf s}{\partial t}=\boldsymbol\Omega\times\mathbf S+\left(\boldsymbol\Omega\times\mathbf s-\langle\boldsymbol\Omega\times\mathbf s\rangle\right)-\sum_{\varphi'}W\left(\mathbf s_\varphi-\mathbf s_{\varphi'}\right). \tag{6}$$

The source $\boldsymbol\Omega\times\mathbf S$ contains only $\cos\varphi$ and $\sin\varphi$. For such a function, put $\varphi'=\varphi-\theta$:

$$\sum_\theta W(\theta)[\cos\varphi-\cos(\varphi-\theta)]
=\cos\varphi\sum_\theta W(\theta)(1-\cos\theta)-\sin\varphi\sum_\theta W(\theta)\sin\theta .$$

The last sum is zero because $W$ is even. The same holds for $\sin\varphi$. First harmonics therefore relax at the rate

$$\frac1\tau=\sum_\theta W(\theta)(1-\cos\theta), \tag{7}$$

which is the transport rate that also fixes the mobility $\mu=e\tau/m$.

## Solving for slow relaxation

Suppose $\Omega\tau\ll1$. After a few $\tau$ the source and the collisions in (6) balance:

$$\mathbf s=\tau\,\boldsymbol\Omega\times\mathbf S. \tag{8}$$

The dropped terms can now be sized. Since $s\sim\Omega\tau S$, the bracket in (6) is smaller than the source by a factor of order $\Omega\tau$. It contains second harmonics, which need another precession step to return to the first harmonic, so it corrects the rate at relative order $(\Omega\tau)^2$, provided second harmonics relax in a time comparable with $\tau$. The time derivative is about $\Omega^2\tau\,s$, which is smaller than $s/\tau$ by $(\Omega\tau)^2$.

Insert (8) into (5) and use $\mathbf a\times(\mathbf a\times\mathbf b)=\mathbf a(\mathbf a\cdot\mathbf b)-a^2\mathbf b$:

$$\frac{d\mathbf S}{dt}=\tau\langle\boldsymbol\Omega\times(\boldsymbol\Omega\times\mathbf S)\rangle
=-\tau\left[\langle\Omega^2\rangle\mathbf S-\langle\boldsymbol\Omega(\boldsymbol\Omega\cdot\mathbf S)\rangle\right].$$

In components this is (1). One factor $\boldsymbol\Omega$ creates the correlation, the other turns it into a loss of mean spin, and $\tau$ is the time for which the correlation survives.

For the Rashba field (3), $\langle\sin^2\varphi\rangle=\langle\cos^2\varphi\rangle=1/2$ and $\langle\sin\varphi\cos\varphi\rangle=0$. Hence $\langle\Omega_x^2\rangle=\langle\Omega_y^2\rangle=\Omega^2/2$ and $\Omega_z=0$, so

$$\Gamma_{zz}=\tau\Omega^2,\qquad \Gamma_{xx}=\Gamma_{yy}=\tau\left(\Omega^2-\frac{\Omega^2}{2}\right)=\frac{\tau\Omega^2}{2}.$$

A spin along $z$ is perpendicular to the field for every direction of motion. A spin along $x$ is turned only by $\Omega_y$, which carries half the mean square.

## Why frequent collisions protect the spin

Take isotropic scattering, for which successive field directions are independent and $\tau$ is the mean free-flight time. During a flight of duration $t$ a spin along $z$ turns by $\Omega t$, and its $z$ component is multiplied by

$$\cos\Omega t\simeq1-\tfrac12\Omega^2t^2 .$$

The in-plane component it gains has no preferred relation to the next field, so on average it returns nothing to $S_z$. Flight times have the distribution $e^{-t/\tau}/\tau$, with $\langle t^2\rangle=2\tau^2$. The mean fractional loss per flight is therefore $\Omega^2\tau^2$. With $1/\tau$ flights per unit time, the loss rate is

$$\frac1\tau\,\Omega^2\tau^2=\Omega^2\tau .$$

Halving $\tau$ doubles the number of turns but divides the loss in each by four. The turns add as a random walk: it is their squares that accumulate. This is motional narrowing.

Forward-peaked scattering needs more care, since the field then changes little at each collision. Equation (7) says that the transport time replaces the flight time. A simulation of 20,000 separate spins tests this, with Gaussian deflections of 0.8 rad root mean square, for which $\tau$ is 3.65 mean flight times. In model units, $\Omega=0.15$ and the elapsed time is 44.4. For $\tau=1$ the remaining $S_z$ is 0.369, against $e^{-\Omega^2\tau t}=0.368$. Putting the flight time in place of $\tau$ would give $e^{-1/3.65}=0.76$. With four times faster scattering, at the same $\Omega$, elapsed time and deflection law, $S_z$ is 0.781, against a predicted 0.779.

## Beyond the narrowing limit

For Rashba coupling and spin along $z$, equation (4) can be solved without assuming small $\Omega\tau$. Let $\hat{\mathbf r}=(\cos\varphi,\sin\varphi,0)$ and $\hat{\boldsymbol\Omega}=(\sin\varphi,-\cos\varphi,0)$. Direct multiplication gives

$$\hat{\boldsymbol\Omega}\times\hat{\mathbf z}=-\hat{\mathbf r},\qquad
\hat{\boldsymbol\Omega}\times\hat{\mathbf r}=(\sin^2\varphi+\cos^2\varphi)\hat{\mathbf z}=\hat{\mathbf z}.$$

The form $\mathbf S_\varphi=S_z\hat{\mathbf z}+R\,\hat{\mathbf r}$ is thus closed under precession. The radial part is a first harmonic and relaxes at $1/\tau$, so

$$\dot S_z=\Omega R,\qquad \dot R=-\Omega S_z-\frac R\tau .$$

Differentiate the first equation and replace $\Omega R$ by $\dot S_z$:

$$\ddot S_z+\frac1\tau\dot S_z+\Omega^2S_z=0. \tag{9}$$

This is a damped oscillator. With $S_z\propto e^{-\lambda t}$ we get $\lambda^2-\lambda/\tau+\Omega^2=0$, whose slow root is

$$\lambda=\frac{1-\sqrt{1-4\Omega^2\tau^2}}{2\tau}
=\frac{2\Omega^2\tau}{1+\sqrt{1-4\Omega^2\tau^2}}. \tag{10}$$

The second form follows on multiplying above and below by $1+\sqrt{1-4\Omega^2\tau^2}$. For small $\Omega\tau$, $\sqrt{1-4x^2}=1-2x^2-2x^4-\dots$ with $x=\Omega\tau$, which gives

$$\lambda=\Omega^2\tau\left[1+(\Omega\tau)^2+\dots\right].$$

As $\tau$ grows at fixed $\Omega$, the numerator in the second form of (10) rises and the denominator falls. The decay rate therefore rises with $\tau$ up to $\Omega\tau=1/2$, where $\lambda=\Omega$. Beyond this point the roots are complex: $S_z$ oscillates inside an envelope that decays at $1/(2\tau)$. Faster scattering now shortens the life of the oscillation. The turnover belongs to this decay rate: integrating (9) from $S_z=1$, $\dot S_z=0$ gives $\int_0^\infty S_z\,dt=1/(\Omega^2\tau)$ at every $\Omega\tau$.

The eigenvalues of (4) on a grid of 15 angles show the turnover. The decay rate divided by $\Omega$ is 0.101 at $\Omega\tau=0.1$, 0.268 at 0.25, 1.000 at 0.5 and 0.500 at 1. In the limit $\tau\to\infty$, (9) gives $S_z=\cos\Omega t$ for electrons of one energy. A spread of energies would add dephasing, which (9) leaves out.

## A second spin-orbit term

A well may also have the term $\beta(k_x\sigma_x-k_y\sigma_y)$, with $x$ and $y$ along the cubic axes. Put $a=2\alpha k/\hbar$ and $b=2\beta k/\hbar$. Then

$$\boldsymbol\Omega=(a\sin\varphi+b\cos\varphi,\,-a\cos\varphi-b\sin\varphi,\,0).$$

Squaring and averaging gives $\langle\Omega_x^2\rangle=\langle\Omega_y^2\rangle=(a^2+b^2)/2$. In the mixed product only the $\sin^2\varphi$ and $\cos^2\varphi$ terms survive:

$$\langle\Omega_x\Omega_y\rangle=-ab\langle\sin^2\varphi\rangle-ab\langle\cos^2\varphi\rangle=-ab.$$

From (1), $\Gamma_{xx}=\Gamma_{yy}=\tau(a^2+b^2)/2$, $\Gamma_{xy}=\tau ab$ and $\Gamma_{zz}=\tau(a^2+b^2)$. The in-plane block has eigenvectors $(1,\pm1)/\sqrt2$ with eigenvalues $\Gamma_{xx}\pm\Gamma_{xy}$, so

$$\frac1{\tau_z}=\frac{4k^2\tau}{\hbar^2}(\alpha^2+\beta^2),\qquad
\frac1{\tau_{(1,\pm1)}}=\frac{2k^2\tau}{\hbar^2}(\alpha\pm\beta)^2. \tag{11}$$

For $a=0.010$, $b=0.004$ and $\tau=1$ in model units, the tensor obtained from (4) on the angular grid agrees with these formulas to $1.3\times10^{-5}$ of the largest rate.

If $\alpha=\beta$, the field is $a(\sin\varphi+\cos\varphi)(1,-1,0)$. It lies along one line for all directions of motion, and a spin on that line does not precess. Scattering then has nothing to protect along that axis, while the $z$ rate is twice the pure Rashba value.

## A Si/SiGe well in numbers

Rough typical parameters are an electron density $n=3\times10^{11}\ \mathrm{cm^{-2}}$, two occupied valleys ($g_v=2$), mass $0.19\,m_e$, $\alpha=5\ \mu\mathrm{eV\,nm}$, mobility $10^5\ \mathrm{cm^2/Vs}$ and temperature 1 K. Counting two spins and $g_v$ valleys,

$$n=2g_v\frac{\pi k_F^2}{(2\pi)^2}\quad\Rightarrow\quad k_F=\sqrt{\frac{2\pi n}{g_v}}=0.0971\ \mathrm{nm^{-1}}.$$

The Fermi energy is 1.89 meV. The spin splitting is $\hbar\Omega=2\alpha k_F=2\times5\times0.0971=0.971\ \mu\mathrm{eV}$, so $\Omega=1.475\times10^9$ rad/s. The mobility gives $\tau=\mu m/e=10.8$ ps. In this time a spin turns by $\Omega\tau=0.0159$ rad, well inside the narrowing regime. Then

$$\frac1{\tau_z}=\Omega(\Omega\tau)=1.475\times10^9\times0.0159\ \mathrm{s^{-1}}\simeq2.35\times10^7\ \mathrm{s^{-1}},$$

or $\tau_z=42.6$ ns and $\tau_x=85.1$ ns.

Now change only the mobility. At $3\times10^4\ \mathrm{cm^2/Vs}$ the narrowing formula gives 142 ns, and at $10^6$ it gives 4.26 ns. At the latter mobility $\Omega\tau=0.159$ and the kinetic equation gives 4.14 ns; the difference of about 3 % is the correction in (10). The turnover $\Omega\tau=1/2$ would need $3.1\times10^6\ \mathrm{cm^2/Vs}$.

## Longer life, but no longer reach

In two dimensions the diffusion constant is $D=\langle v_x^2\rangle\tau=v_F^2\tau/2$. The distance scale for diffusion within the lifetime is

$$\sqrt{D\tau_z}=\sqrt{\frac{v_F^2\tau}{2}\,\frac1{\Omega^2\tau}}=\frac{v_F}{\sqrt2\,\Omega}=\frac{\hbar^2}{2\sqrt2\,m\alpha}. \tag{12}$$

The last form uses $v_F=\hbar k_F/m$ and $\Omega=2\alpha k_F/\hbar$. The scattering time cancels. With $v_F=5.9\times10^4$ m/s the length is 28.4 µm at every mobility in the narrowing regime, as long as spin flips in the collisions themselves are negligible. More scattering helps a spin that must be kept for a time, but not one that must be carried over a distance by diffusion. Equation (12) is a scale, not the spatial profile of an injected spin, which can also rotate as it spreads.

## When collisions flip spins

Spin-orbit mixing in the electron states lets a collision itself flip the spin. This Elliott-Yafet process adds a rate $c/\tau$, with $c$ a small number. The total is

$$\frac1{\tau_{\rm tot}}=\Omega^2\tau+\frac c\tau .$$

Setting its derivative $\Omega^2-c/\tau^2$ to zero gives $\tau=\sqrt c/\Omega$ and a longest lifetime $1/(2\Omega\sqrt c)$. For shorter $\tau$, faster scattering destroys spin faster.

An order-of-magnitude estimate is $c=(\Delta g)^2$, where $\Delta g$ is the shift of the $g$ factor from its free-electron value, here roughly 0.002. The added rate is 1.6 % of the Dyakonov-Perel rate in the example. The optimum lies near $1.3\times10^4\ \mathrm{cm^2/Vs}$, with a lifetime near 170 ns. At $10^4\ \mathrm{cm^2/Vs}$ the Dyakonov-Perel formula alone would give 426 ns, but the total gives 165 ns. These figures are as rough as $c$. In the printed scan the flip rate is added to the narrowing rate, so at high mobility that column omits the finite-$\Omega\tau$ correction.

## A perpendicular magnetic field

A field $B$ along $z$ turns the electron's momentum at $\omega_c=eB/m$ and its spin at $\omega_L=g\mu_BB/\hbar$, in the same sense. Add to $R\hat{\mathbf r}$ a tangential part $T\hat{\boldsymbol\varphi}$. Since $\hat{\boldsymbol\varphi}$ is antiparallel to $\boldsymbol\Omega$, it does not feed $S_z$. Orbital motion adds $-\omega_c\partial_\varphi\mathbf s$ to (4), and spin precession adds $\omega_L\hat{\mathbf z}\times\mathbf s$. With $\partial_\varphi\hat{\mathbf r}=\hat{\boldsymbol\varphi}$, $\partial_\varphi\hat{\boldsymbol\varphi}=-\hat{\mathbf r}$ and $\delta=\omega_c-\omega_L$,

$$\dot R=-\Omega S_z-\frac R\tau+\delta T,\qquad \dot T=-\frac T\tau-\delta R .$$

In the slow limit $T=-\delta\tau R$, hence $R(1+\delta^2\tau^2)=-\Omega\tau S_z$ and

$$\frac1{\tau_z}=\frac{\Omega^2\tau}{1+(\omega_c-\omega_L)^2\tau^2}. \tag{13}$$

This holds for the Rashba term. The field of a $\beta$ term winds in the opposite sense, and its part of the rate has $\omega_c+\omega_L$ in place of $\omega_c-\omega_L$. Cyclotron motion also averages the spin-orbit field. At 0.3 T, $\omega_c\tau=\mu B=3$. With $g=2$, $\omega_L/\omega_c=m/m_e=0.19$, so $\delta\tau=3\times0.81=2.43$ and the lifetime grows by a factor 6.9. The rate (13) is largest at $\delta\tau=1$, which at 0.3 T is a mobility near $4\times10^4\ \mathrm{cm^2/Vs}$. Above it the zero-field trend is reversed: collisions interrupt the cyclotron averaging, and faster scattering shortens $\tau_z$.

## The model beside real wells

The density and mobility are ordinary for a Si/SiGe well at low temperature. The coefficient $\alpha$ is less certain: it depends on the well's asymmetry and interfaces, and a factor of two in $\alpha$ changes the lifetime by four. Spin-resonance experiments on such wells have found lifetimes of roughly a microsecond, in fields of a few tenths of a tesla. For $S_z$ the model gives 43 ns at zero field and about $6.9\times43\simeq300$ ns in a perpendicular field of 0.3 T, with collision flips left out. Resonance can also measure the decay of the spin components across the field, which (13) does not describe. A field perpendicular to the well could account for part of the gap, and a smaller $\alpha$ for the rest; neither explanation is tested here.

Other neglected effects, for the example's numbers, are these:

- **Electron-electron collisions.** They can relax the correlation between spin and direction without an equal loss of mobility. The degenerate phase-space estimate $(k_BT)^2\ln(E_F/k_BT)/(\hbar E_F)$ gives about 0.2 of $1/\tau$. The lifetime would be longer by a similar fraction, to order of magnitude. At this density the interaction is not weak ($r_s\approx3$), so this estimate and the use of the band mass and $g=2$ are rough.
- **Temperature.** At constant $\tau$ the rate is proportional to energy. Its thermal spread is 8 % of its value at the Fermi energy.
- **Valley splitting.** A rough splitting of 0.1 meV shifts the two valley rates by $\pm2.6$ % from their mean. If one valley held all the electrons, $k_F^2$ and the rate would double.
- **A $\beta$ term as large as $\alpha$.** By (11) it doubles the $z$ rate at zero field; at 0.3 T the factor is 1.5. This depends on $\beta^2$, so a sign that differs between valleys does not matter if electrons stay in one valley for much longer than $\tau$.
- **Channel width.** The rates assume an unbounded plane, much wider than the precession length $v_F/\Omega=\hbar^2/(2m\alpha)=40$ µm. In a narrower strip with spin-conserving walls, only motion along the strip relaxes the spin to leading order. Then $\tau_z$ doubles to 85 ns, and the spin component across the strip lives far longer than (2) gives.
- **Semiclassical motion.** Here $k_F\ell=62$, with mean free path $\ell=v_F\tau$. It is proportional to mobility and falls to about 6 at $10^4\ \mathrm{cm^2/Vs}$, where the classical picture of free flights is less secure.

A room-temperature silicon transistor channel, with a mobility of a few hundred $\mathrm{cm^2/Vs}$, phonon scattering and several occupied subbands, lies outside these assumptions. The 43 ns should not be carried over to it. The values quoted here can be followed in the numerical output below.

## Calculated quantities

```
INPUT (rough): Si/SiGe well, mass ratio 0.19 valleys 2
density = 3.0e+11 cm^-2, temperature = 1.0 K
alpha = 5.0 ueV nm, mobility = 1.0e+05 cm2/Vs
Fermi wave number = 0.0971 nm^-1
Fermi energy = 1.890 meV
Fermi velocity = 5.915e+04 m/s
spin splitting hbar*Omega = 0.971 ueV
precession rate Omega = 1.475e+09 rad/s
transport time tau = 10.80 ps
turn per transport time Omega*tau = 0.0159 rad
rate 1/tau_z = 2.350e+07 s^-1
lifetime tau_z = 42.6 ns, tau_x = 85.1 ns
diffusion constant D = 189 cm2/s
length sqrt(D tau_z) = 28.4 um
SCAN: mobility cm2/Vs | Omega*tau | tau_z narrowing ns | tau_z kinetic ns | with collision flips ns | length um
  1e+04 | 0.0016 | 425.53 | 425.53 | 165.21 | 28.4
  3e+04 | 0.0048 | 141.84 | 141.84 | 120.71 | 28.4
  1e+05 | 0.0159 | 42.55 | 42.54 | 41.89 | 28.4
  3e+05 | 0.0478 | 14.18 | 14.15 | 14.16 | 28.4
  1e+06 | 0.1593 | 4.26 | 4.14 | 4.25 | 28.4
mobility at Omega*tau = 1/2: 3.14e+06 cm2/Vs
optimum mobility with collision flips = 1.26e+04 cm2/Vs
longest tau_z there = 170 ns
NEGLECTED EFFECTS at the example's mobility
finite Omega*tau: rate changes by 0.025 %
k_F times mean free path = 62.0
kT/E_F = 0.0456; thermal spread of rate = 8.3 %
valley splitting 0.1 meV (rough): rates differ by +-2.6 % between valleys
one valley only: rate times 2.00
beta nearly equal to alpha: z rate times 2.00
electron-electron rate times tau (order of size) = 0.20
collision flips, Delta g = 0.002 (rough): share of DP rate = 1.58 %
perpendicular field 0.3 T: tau_z times 6.9
TESTS
rate tensor, largest relative error = 1.3e-05
oscillator solution, largest error = 2.8e-15
Omega*tau : S_z decay rate / Omega
  0.05: 0.0501, 0.1: 0.1010, 0.25: 0.2679, 0.5: 1.0000, 1.0: 0.5000, 2.0: 0.2500
Monte Carlo: Omega = 0.15, time = 44.4 (model units), transport/flight time = 3.65
  tau = 1.0: S_z = 0.369, predicted 0.368; mean square distance / predicted = 0.994
  tau = 0.25: S_z = 0.781, predicted 0.779; mean square distance / predicted = 0.993
```
